\section*{Relaxation of alternating terrace widths in step-flow growth}

\section*{Problem}

A crystal surface is a staircase of straight, parallel steps, each one atomic layer high, descending towards $+x$. Atoms arrive at a uniform rate of $F$ layers per second, diffuse as adatoms, and join a step. The terraces alternate between type A, of width $a$, and type B, of width $b$. A terrace of type A sends a fraction $p_A=0.9$ of its adatoms to its ascending step, the one leading up to the next higher terrace. A terrace of type B sends $p_B=0.6$. The remaining adatoms go to the descending step.

No atom desorbs, no islands form, and the fractions do not depend on the widths. At first all A terraces are alike, and so are all B terraces.

\begin{enumerate}
\item Show that the widths relax to $a:b=1:4$ from any positive starting values.
\item Find how much material must be deposited for this to happen.
\item Decide whether the result survives when the pairs of terraces are not all alike.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item An atom that joins a step extends the upper terrace. In which direction does the step move, and does it matter from which side the atom came?
\item Each step is fed by two terraces. Write its speed as a sum of two terms. The width of a terrace changes at the speed of the step in front of it minus the speed of the step behind it.
\item What happens to $a+b$? Use the answer to leave one unknown.
\item A balance of widths is not yet a relaxation towards it. Look at the sign of the rate.
\item For unequal pairs, number the pairs and try a disturbance that changes by a fixed phase from one pair to the next.
\end{enumerate}

\section*{Solution}

\subsection*{Step speeds}

Since the staircase descends towards $+x$, the ascending step of a terrace lies behind it, at smaller $x$, and the descending step lies in front. An atom joining a step extends the upper terrace, so the step moves towards $+x$ whichever side the atom came from.

A terrace of width $w$ receives $Fw$ per unit time. Here atoms are counted by the area they cover in a completed layer, per unit length of step, so $Fw$ is directly a contribution to a step speed. The step behind A is the ascending step of A and the descending step of the B terrace above it. The step behind B is the ascending step of B and the descending step of A. With $q_A=1-p_A$ and $q_B=1-p_B$,
\begin{align}
v_0&=F(p_Aa+q_Bb) &&\text{(step behind A)},\\
v_1&=F(p_Bb+q_Aa) &&\text{(step behind B)}.
\end{align}

\subsection*{Balance of widths}

Terrace A lies between these two steps, with $v_1$ in front. Therefore
\begin{equation}
\frac{da}{dt}=v_1-v_0=F\left[(p_B-q_B)b-(p_A-q_A)a\right].
\end{equation}
Define
\begin{equation}
\alpha=p_A-q_A=2p_A-1=0.8,\qquad \beta=p_B-q_B=2p_B-1=0.2 .
\end{equation}
Let $\theta=Ft$ be the number of deposited layers. Then
\begin{equation}
\frac{da}{d\theta}=\beta b-\alpha a,\qquad
\frac{db}{d\theta}=\alpha a-\beta b .
\label{balance}
\end{equation}
The second equation holds because the step in front of B is again a step behind A, so $db/dt=v_0-v_1$. The sum $S=a+b$ is conserved.

The terms have a direct meaning. Terrace A feeds the step behind it more than the step in front, by $\alpha a$ per layer. The rear step gains on the front step and A shrinks. Terrace B does the same to itself, with the smaller coefficient $\beta$, and what one terrace loses the other gains.

The widths stop changing when $\alpha a=\beta b$, that is,
\begin{equation}
\frac{a}{b}=\frac{\beta}{\alpha}=\frac{0.2}{0.8}=\frac14 .
\end{equation}
The terrace with the stronger preference becomes the narrow one.

\subsection*{Relaxation}

Substitute $b=S-a$ in the first of equations~(\ref{balance}):
\begin{equation}
\frac{da}{d\theta}=\beta S-(\alpha+\beta)a=-(\alpha+\beta)(a-a_*),
\qquad a_*=\frac{\beta S}{\alpha+\beta}.
\end{equation}
The deviation $a-a_*$ thus decreases in proportion to itself, and
\begin{equation}
a(\theta)=a_*+(a_0-a_*)e^{-(\alpha+\beta)\theta}.
\label{law}
\end{equation}
For the given fractions $\alpha+\beta=1$ and $a_*=S/5$, so the deviation falls by a factor $e$ with each deposited layer. The width $a$ moves steadily from $a_0$ to $a_*$. Both lie between $0$ and $S$, so neither terrace closes on the way. This answers the first two questions.

The amount deposited, not the time, sets the progress: doubling the flux halves the time. Two limits show the role of the fractions. If $p_A=p_B>1/2$, the widths become equal. If $p_B$ falls to $1/2$ while $p_A$ stays above it, then $\beta=0$ and $a_*=0$: B no longer gives anything back, and A shrinks exponentially towards zero width.

\subsection*{Unequal pairs}

Number the pairs by $j$ along $+x$, in the order $a_j,b_j,a_{j+1}$. The step behind $A_j$ is now also fed by $b_{j-1}$. The same subtraction of speeds gives
\begin{align}
\frac{da_j}{d\theta}&=(p_Bb_j+q_Aa_j)-(p_Aa_j+q_Bb_{j-1})
=-\alpha a_j+p_Bb_j-q_Bb_{j-1},\\
\frac{db_j}{d\theta}&=(p_Aa_{j+1}+q_Bb_j)-(p_Bb_j+q_Aa_j)
=p_Aa_{j+1}-q_Aa_j-\beta b_j .
\end{align}
Add to the steady widths the disturbances $u\,e^{ij\varphi+\lambda\theta}$ for $a_j$ and $v\,e^{ij\varphi+\lambda\theta}$ for $b_j$. The equations are linear, so
\begin{equation}
(\lambda+\alpha)u=(p_B-q_Be^{-i\varphi})v,\qquad
(\lambda+\beta)v=(p_Ae^{i\varphi}-q_A)u .
\end{equation}
Eliminating $u$ and $v$ gives
\begin{equation}
(\lambda+\alpha)(\lambda+\beta)=p_Ap_Be^{i\varphi}+q_Aq_Be^{-i\varphi}-p_Aq_B-q_Ap_B .
\end{equation}
The product on the left contains $\alpha\beta=p_Ap_B+q_Aq_B-p_Aq_B-q_Ap_B$, so the mixed terms cancel:
\begin{equation}
\lambda^2+(\alpha+\beta)\lambda+s(1-\cos\varphi)-i\,d\sin\varphi=0,
\label{mode}
\end{equation}
where, from $p=(1+\alpha)/2$, $q=(1-\alpha)/2$ for A and likewise for B,
\begin{equation}
s=p_Ap_B+q_Aq_B=\frac{1+\alpha\beta}{2},\qquad
d=p_Ap_B-q_Aq_B=\frac{\alpha+\beta}{2}.
\end{equation}

Does every disturbance decay? At $\varphi=\pi$ the equation is $\lambda^2+(\alpha+\beta)\lambda+2s=0$. Its coefficients are positive, so both roots have negative real parts. The roots move continuously with $\varphi$. To become growing, one must first be imaginary, $\lambda=i\omega$. The imaginary part of equation~(\ref{mode}) then gives $\omega=\tfrac12\sin\varphi$, and the real part gives
\begin{equation}
s(1-\cos\varphi)=\omega^2=\tfrac14(1-\cos\varphi)(1+\cos\varphi).
\end{equation}
For $\varphi\neq0$ this requires $s=(1+\cos\varphi)/4<1/2$. But $s>1/2$ when $\alpha$ and $\beta$ are both positive. No root crosses, and every disturbance with $\varphi\ne0$ decays. At $\varphi=0$ the roots are $-(\alpha+\beta)$, the relaxation already found, and zero, a uniform change of pair width, which a fixed mean pair width excludes.

Pairs of unequal total width even out slowly. For small $\varphi$ write $\lambda=\lambda_1+\lambda_2$, of first and second order in $\varphi$. The first order of equation~(\ref{mode}) gives $\lambda_1=i\varphi/2$. The second gives
\begin{equation}
(\alpha+\beta)\lambda_2=\frac{\varphi^2}{4}-\frac{s\varphi^2}{2}
=-\frac{\alpha\beta\varphi^2}{4},
\qquad
\operatorname{Re}\lambda\simeq-\frac{\alpha\beta\,\varphi^2}{4(\alpha+\beta)} .
\end{equation}
The decay rate falls as the square of $\varphi$, as in diffusion. The third answer is therefore yes for the final ratio, though the deposit needed can be much larger than for equal pairs. There is one condition: steps must not collide before the disturbance has decayed, since the linear equations do not know that widths are positive.

\subsection*{Numbers}

Take $S=60$ nm, equal starting widths of 30 nm, and $F=0.5$ layers/s. With a layer height of 0.26 nm, the surface is tilted by $\arctan(0.52/60)=0.497^\circ$ from the terrace plane. Equation~(\ref{law}) becomes $a=12+18e^{-\theta}$ in nm:

\begin{center}
\begin{tabular}{cccc}
layers & $a$ (nm) & $b$ (nm) & $b/a$\\
0 & 30.00 & 30.00 & 1.00\\
1 & 18.62 & 41.38 & 2.22\\
2 & 14.44 & 45.56 & 3.16\\
3 & 12.90 & 47.10 & 3.65\\
5 & 12.12 & 47.88 & 3.95
\end{tabular}
\end{center}

The deviation falls by a factor $e$ in 1 layer, or 2 s. The ratio is within 1\% of its final value when $b/a=3.96$, so $a=60/4.96$ nm and $\theta=5.23$. That is 10.5 s of growth and a film 1.36 nm thick. In the steady state
\begin{align}
v_0&=0.5\,(0.9\times12+0.4\times48)=15\ \text{nm/s},\\
v_1&=0.5\,(0.6\times48+0.1\times12)=15\ \text{nm/s}.
\end{align}

For ten pairs closed into a ring, the longest wave has $\varphi=2\pi/10$. The small-$\varphi$ formula gives a decay rate of $0.04\varphi^2=0.016$ per layer. The full quadratic gives 0.0181, a relaxation over 55 layers. For this wave the two processes are well separated. For shorter waves the gap narrows, and at $\varphi=\pi$ both roots decay at 0.5 per layer. In one such ring, each of the 20 widths was first changed at random by up to 10\%, all were rescaled to a mean of 30 nm, and the linear equations were advanced with a matrix exponential. After 5 layers the ratios $b_j/a_j$ lay between 3.77 and 4.18. Sampled every half layer for 200 layers, no width fell below 10.9 nm, so the steps stayed well apart. With initial changes of up to 90\%, steps do collide in some such rings, and the linear equations then no longer apply.

\section*{Variation 1: fractions below one half}

\textbf{What happens for the fractions 0.9 and 0.4, and for 0.1 and 0.4?} Keep $S=60$ nm.

In the first case $\alpha=0.8$ and $\beta=-0.2$. Then $da/d\theta=-0.2b-0.8a$ is negative for all positive widths, and A must close. Formally $a_*=-0.2\times60/0.6=-20$ nm. From 30 nm,
\begin{equation}
a=-20+50e^{-0.6\theta}\ \text{nm},\qquad
a=0\ \text{at}\ \theta=\frac{\ln2.5}{0.6}=1.53 .
\end{equation}
Two steps then meet, and the model ends there.

In the second case $\alpha=-0.8$ and $\beta=-0.2$. The balance $\alpha a=\beta b$ again gives $1:4$, but $\alpha+\beta=-1$, so deviations grow. Starting from $a=15$ nm,
\begin{equation}
a=12+3e^{\theta}\ \text{nm},
\end{equation}
which reaches 60 nm, closing B, at $\theta=\ln16=2.77$. A ratio found by setting the rates to zero is thus not enough. Both fractions must exceed $1/2$ for the widths to approach a positive balance.

\section*{Variation 2: fractions set by diffusion}

\textbf{When are the fractions fixed, and how does the ratio change if they are not?}

Let $y$ run from the ascending step at $0$ to the descending step at $w$, and let $n(y)$ be the adatom coverage in excess of its equilibrium value. The coverage adjusts quickly, so $Dn''=-F$, where $D$ is the diffusion coefficient. The steps capture atoms at rates $k_u$ and $k_d$: the current to the ascending step is $J=Dn'(0)=k_un(0)$, and the current to the other is $Fw-J=k_dn(w)$. Integrating twice,
\begin{equation}
n(w)=n(0)+\frac{Jw}{D}-\frac{Fw^2}{2D}.
\end{equation}
Insert the edge values, multiply by $D$, and write $\ell_u=D/k_u$, $\ell_d=D/k_d$ and $L=\ell_u+\ell_d$:
\begin{equation}
(Fw-J)\ell_d=J\ell_u+Jw-\tfrac12Fw^2
\quad\Rightarrow\quad
p(w)=\frac{J}{Fw}=\frac{\ell_d+w/2}{L+w}.
\end{equation}
For $w\ll L$ the fraction is $p_0=\ell_d/L$, independent of width. In general
\begin{equation}
2p-1=\frac{2\ell_d-L}{L+w}=\frac{2p_0-1}{1+w/L}.
\end{equation}
A preference for one step is thus independent of width only while $w\ll L$; the ratio of the two attachment rates then sets the fractions. On terraces much wider than $L$, both fractions tend to $1/2$. Let $p_0$ be 0.9 and 0.6 and let $L$ be the same for both types. The balance becomes
\begin{equation}
\frac{b}{a}=4\,\frac{1+b/L}{1+a/L}.
\end{equation}
Since $b>a$, the ratio exceeds 4: the wider terrace loses more of its preference. With $S=60$ nm, numerical root finding gives $b/a=4.15$ for $L=1000$ nm and 5.52 for $L=100$ nm.

\paragraph{Beside a real material.} The geometry, flux and temperature resemble molecular-beam epitaxy of GaN(0001), where the stacking makes successive single-layer steps alternate in type. The model assumes a dilute gas of adatoms, whereas gallium-rich growth carries a gallium adlayer of the order of a full layer. The layer height, the temperature of 1000 K, the flux and the energies below are rough values. The fractions are those of the exercise, not GaN data, and $L=1000$ nm is an assumption. With a lattice spacing of 0.32 nm, a hop barrier of 0.4 eV and an attempt rate of $10^{13}$ s$^{-1}$, $D=\tfrac14(0.32)^2\,10^{13}e^{-0.4/0.0862}\simeq2.5\times10^{9}$ nm$^2$/s. Suppose that attachment is a hop with the same attempt rate but a barrier higher by $E$. Then $k_d=(D/c)\,e^{-E/kT}$ with the lattice spacing $c=0.32$ nm, so $\ell_d=D/k_d=c\,e^{E/kT}$. The longest capture length, $\ell_d=900$ nm on A, needs $E=0.0862\ln(900/0.32)=0.68$ eV. That is large: extra barriers of 0.1 to 0.3 eV give capture lengths of only 1 to 10 nm, shorter than the terraces. The fixed fractions are therefore a doubtful assumption: without step repulsion, $L=100$ nm would already raise the ratio by 38\% from 4.

Step repulsion acts the other way. Let its energy per length be $R/w^2$ with $R=0.1$ eV\,nm, and let $\Omega=0.0887$ nm$^2$ be the area per atom. An atom joining the step behind A narrows A and widens B, at an energy cost
\begin{equation}
\mu=2R\Omega\left(\frac1{a^3}-\frac1{b^3}\right)\simeq1.0\times10^{-5}\ \text{eV},
\end{equation}
and the step behind B has $-\mu$. The equilibrium coverage, for an adatom energy of 0.9 eV, is $n_{\rm eq}=e^{-0.9/0.0862}=2.9\times10^{-5}$. The two steps hold coverages that differ by $2n_{\rm eq}\mu/kT$, so atoms pass from the steps behind A to the steps behind B, across the A terraces and, at nearly the same rate for $L=1000$ nm, across the B terraces. Both paths widen A. Solving the diffusion equation on a mesh with these edge coverages widens A by 0.14 nm and gives $b/a=4.08$ for $L=1000$ nm. Going from 200 to 400 cells per terrace does not change these digits. Repulsion matters more when attachment is faster: for $L=100$ nm it lowers the ratio from 5.52 to 4.44. These figures hang on the rough energies: an adatom energy of 0.7 or 1.1 eV in place of 0.9 eV gives 3.69 or 4.14 for $L=1000$ nm, and 2.83 or 5.33 for $L=100$ nm.

The other effects sized here are smaller:
\begin{itemize}
\item Desorption with an energy of 2.5 eV gives an adatom lifetime of 0.40 s and removes about 0.02\% of the flux. This share is small because the assumed coverage is small: a full layer with the same lifetime would desorb at 2.5 layers/s, five times the flux.
\item Moving steps sweep up adatoms in proportion to the coverage, about 0.003\% of their advance.
\item On B the excess coverage reaches $2.4\times10^{-6}$, a supersaturation of 8.2\%, so an atom gains $\Delta\mu=kT\ln1.082$ by joining an island. An island of radius $r$ and edge energy $\gamma=0.2/0.32$ eV/nm costs $2\pi r\gamma-\pi r^2\Delta\mu/\Omega$. The maximum, at $r=\gamma\Omega/\Delta\mu$, is $\pi\gamma^2\Omega/\Delta\mu\simeq16$ eV, or 185 $kT$. Islands are negligible at these values, but the margin is sensitive to them: raising the hop barrier or the adatom energy by 0.2 eV lowers the maximum to 2.1 eV, or 24 $kT$, and a hop barrier of 0.8 eV lowers it to 0.56 eV, or 6 $kT$.
\end{itemize}
The model treats one adatom species and straight steps. Separate gallium and nitrogen kinetics and the bending of steps are not sized here, so 4.08 is a result for this model, not a prediction for a GaN film.

Numerical values quoted here were computed with a short program.
